## Worked problem: oxygen vacancies and holes at grain boundaries of Mg-doped BaTiO₃

### Statement

A capacitor dielectric of Mg-doped BaTiO₃ is modelled as a stack of grains, each a slab of thickness $d=$ 200 nm, with the current normal to the slabs. Adjacent grains meet at a thin, positively charged boundary core. The data are as follows.

- The temperature is $T=$ 300 K.
- Mg occupies a fraction $x_{\rm Mg}=$ 0.1% of the Ti sites. In formal charges Mg²⁺ replaces Ti⁴⁺, so each acceptor has the relative charge $-z_A e$ with $z_A=2$. The acceptors are immobile and uniformly distributed.
- The tetragonal cell holds one formula unit and has the compiled lattice constants $a=$ 3.994 Å and $c=$ 4.034 Å (300 K; listed by Wikipedia).
- The static relative permittivity is assumed to be $\varepsilon_r=$ 1000, a scalar independent of field.
- The core potential relative to the grain interior is assumed to be $\phi_0=$ 0.3 V.

Find

1. the width $W$ of the depletion layer on each side of a core;
2. the ratio of the mean resistivity of this layer to the bulk resistivity, for holes ($z=1$) and for doubly charged oxygen vacancies ($z=2$);
3. the corresponding ratio for the whole stack;
4. the core potential at which the layer would block vacancies by the factor found for holes in part 2.

**Premises.** The acceptors alone supply the charge density for $0<x<W$, where $x$ is the distance from the core. The grain is neutral and field-free beyond $W$. Holes and vacancies are dilute, have position-independent mobilities and do not react with each other. The applied bias is small enough for linear response. The core has zero thickness and adds no resistance of its own.

### Solution

**1. Depletion width.** The charge density in the layer is $-z_A e N_A$, so Poisson's equation reads

$$\frac{d^2\phi}{dx^2}=\frac{z_A e N_A}{\varepsilon},\qquad \varepsilon=\varepsilon_r\varepsilon_0 .$$

With $\phi=0$ and $d\phi/dx=0$ at $x=W$, two integrations give

$$\phi(x)=\frac{z_A e N_A}{2\varepsilon}(W-x)^2=\phi_0\left(1-\frac{x}{W}\right)^2 .$$

Setting $\phi(0)=\phi_0$ fixes the width:

$$W=\sqrt{\frac{2\varepsilon\phi_0}{z_A e N_A}} .$$

One Ti site per cell gives the acceptor density

$$N_A=\frac{x_{\rm Mg}}{a^2c}=\text{1.55 × 10¹⁹}\ \text{cm}^{-3}.$$

The magnitude of the charge density is $z_A e N_A=$ 4.98 C cm⁻³, and the permittivity is $\varepsilon=$ 8.85 × 10⁻¹¹ C V⁻¹ cm⁻¹. The quotient $2\varepsilon\phi_0/(z_A e N_A)$ therefore has the unit cm², and its square root is

$$W=\text{3.27 × 10⁻⁶}\ \text{cm}=\text{32.7}\ \text{nm}.$$

Two layers occupy $2W=$ 65.3 nm of each grain. This is less than $d$, so a neutral interior remains, as the premises require.

**2. Blocking by one layer.** The electrochemical potential of a dilute carrier of charge $ze$ is $\tilde\mu_z=\mu_z^0+k_BT\ln c_z+ze\phi$, with $c_z$ measured in a fixed reference concentration. It is uniform in equilibrium, which gives

$$c_z(x)=c_{z,\infty}\,e^{-ze\phi(x)/k_BT}.$$

The positive potential thus depletes both carriers. In linear response the current density is

$$J_z=-\frac{\sigma_z(x)}{ze}\frac{d\tilde\mu_z}{dx},$$

where the conductivity $\sigma_z$ is proportional to the equilibrium concentration $c_z$. In steady state $J_z$ is uniform, so the drop of $\tilde\mu_z/(ze)$ across the layer is $J_z\int_0^W dx/\sigma_z$. Local resistivities therefore add in series. With $s=1-x/W$, the ratio of the layer's mean resistivity to the bulk resistivity is

$$r_z=\frac1W\int_0^W e^{ze\phi(x)/k_BT}\,dx=\int_0^1 e^{u_z s^2}\,ds,\qquad u_z=\frac{ze\phi_0}{k_BT}.$$

The width has cancelled. For large $u_z$, substitute $t=1-s^2$:

$$r_z=\frac{e^{u_z}}{2}\int_0^1\frac{e^{-u_zt}}{\sqrt{1-t}}\,dt .$$

Expanding $(1-t)^{-1/2}=1+t/2+\dots$ and applying Watson's lemma gives

$$r_z=\frac{e^{u_z}}{2u_z}\left[1+\frac{1}{2u_z}+O(u_z^{-2})\right].$$

The thermal voltage is $k_BT/e=$ 25.9 mV. Dividing $\phi_0$ by it gives $u_1=$ 11.6 for holes, and doubling the carrier charge gives $u_2=$ 23.2 for vacancies. The integral and its leading term are then as follows.

| Carrier | $u_z$ | $r_z$ from the integral | $e^{u_z}/(2u_z)$ |
|---|---:|---:|---:|
| Hole, $z=1$ | 11.6 | 4960 | 4720 |
| Vacancy, $z=2$ | 23.2 | 2.65 × 10⁸ | 2.59 × 10⁸ |

The leading term lies below the integral by 4.8% for holes and by 2.3% for vacancies.

The leading terms also connect the two carriers. Since $u_2=2u_1$,

$$r_2\simeq\frac{e^{2u_1}}{4u_1}=u_1\left(\frac{e^{u_1}}{2u_1}\right)^2\simeq u_1r_1^2 .$$

The exponential factor is squared, but the prefactor is not. The vacancy ratio therefore exceeds the square of the hole ratio by a factor that approaches $u_1$ for large barriers. Here the integrals give $r_2/r_1^2=$ 10.8, compared with $u_1=$ 11.6.

**3. The stack.** One grain contains two depletion layers of total thickness $2W$ and a neutral interior of thickness $d-2W$. Adding their resistances per unit area and dividing by $d$ gives

$$\frac{\rho_{z,\rm stack}}{\rho_{z,\rm bulk}}=\frac{2Wr_z+(d-2W)}{d}=1+\frac{2W}{d}(r_z-1).$$

The layers fill the fraction $2W/d=$ 0.327 of the grain, so

$$\frac{\rho_{1,\rm stack}}{\rho_{1,\rm bulk}}=\text{1620},\qquad
\frac{\rho_{2,\rm stack}}{\rho_{2,\rm bulk}}=\text{8.65 × 10⁷} .$$

Each ratio refers to the bulk resistivity of the same carrier. The boundaries thus raise the vacancy resistivity by a factor 5.33 × 10⁴ larger than the factor for holes. At fixed $W$ and $\phi_0$, the increase above unity varies as $1/d$ as long as $d\ge 2W$.

**4. Equal blocking.** The integral for $r_z$ increases with $u_z$ and depends on charge and potential through the product $z\phi_0$. Vacancies reach the hole value $r_1$ of part 2 when

$$2\phi_0'=\phi_0,\qquad \phi_0'=\frac{\phi_0}{2}=\text{0.150}\ \text{V}.$$

The layer is then narrower by the factor $\sqrt2$, with $W'=W/\sqrt2=$ 23.1 nm. The vacancy ratio for the stack becomes

$$1+\frac{2W'}{d}(r_1-1)=\text{1150} .$$

This is below the hole ratio of part 3, because the layers block by the same factor but fill less of the grain.

### Result

For the assumed permittivity and core potential, each depletion layer is 32.7 nm wide. It raises the mean resistivity by a factor 4960 for holes and 2.65 × 10⁸ for oxygen vacancies. For the complete stack the factors are 1620 and 8.65 × 10⁷.